# Binding energy of a donor–vacancy pair against the Fermi energy

## Problem

A donor D with charge +1 binds a vacancy V and forms a pair DV. The vacancy has a (0/−) level at 0.4 eV and the pair has a (0/−) level at 0.8 eV, both measured from the valence edge. The host has rough silicon values: a gap of 1.12 eV, a relative permittivity of 11.7 and a lattice constant of 0.543 nm. The donor's own (+/0) level lies at 1.075 eV.

(a) Find the binding energy as a function of the Fermi energy $E_F$, first with the donor held at charge +1. Show that the two levels do not fix the whole curve, and name the one further energy that does.

(b) Explain the slope of each part.

(c) Include the neutralisation of the donor, and plot the curve across the gap. Take 1.0 eV for the energy needed to split DV⁰ into D⁺ and V⁻.

(d) Other levels of the vacancy or the pair could change the plot. State when they do not, and estimate whether that condition is met here.

(e) Estimate the largest effects left out.

## Solution

### Conventions

The Fermi energy is measured from the valence edge. A defect X in charge state $q$ has the formation energy

$$E_f(X^q)=E_f^{0}(X^q)+qE_F ,$$

where $E_f^{0}$ is its value at $E_F=0$. A positive defect has given electrons to the reservoir, so its energy rises with $E_F$. A negative defect has taken electrons from it, so its energy falls.

A level $\varepsilon(q/q-1)$ is the Fermi energy at which the charge states $q$ and $q-1$ have equal formation energies. Below it the more positive of these two states has the lower energy, and above it the more negative one. A level between charge states that differ by more than one electron, such as (2+/0), is defined in the same way.

The binding energy compares the separated defects with the pair, each in its stable charge state:

$$E_b(E_F)=E_f(\mathrm D)+E_f(\mathrm V)-E_f(\mathrm{DV}).$$

A positive value means that the pair has a lower energy than the separated defects. Whether most defects are paired at a given temperature also depends on their concentrations. The chemical potentials of the atoms cancel, because forming the pair from the two separate defects adds or removes no atoms.

### (a) The curve for a donor of charge +1

Let $A$, $B$ and $C$ be the formation energies of V⁰, DV⁰ and D⁺ at $E_F=0$. Write $\varepsilon_V=0.4$ eV and $\varepsilon_P=0.8$ eV. Equality of the two charge states at each level gives

$$\begin{aligned}
E_f(\mathrm D^+)&=C+E_F,\\
E_f(\mathrm V^0)&=A, & E_f(\mathrm V^-)&=A+\varepsilon_V-E_F,\\
E_f(\mathrm{DV}^0)&=B, & E_f(\mathrm{DV}^-)&=B+\varepsilon_P-E_F .
\end{aligned}$$

There are three intervals.

For $E_F<\varepsilon_V$ the stable states are V⁰ and DV⁰:

$$E_b=(C+E_F)+A-B .$$

For $\varepsilon_V<E_F<\varepsilon_P$ they are V⁻ and DV⁰, and the Fermi energy cancels:

$$E_b=(C+E_F)+(A+\varepsilon_V-E_F)-B=A+C+\varepsilon_V-B .$$

For $E_F>\varepsilon_P$ they are V⁻ and DV⁻:

$$\begin{aligned}
E_b&=(C+E_F)+(A+\varepsilon_V-E_F)-(B+\varepsilon_P-E_F)\\
&=A+C+\varepsilon_V-B+E_F-\varepsilon_P .
\end{aligned}$$

The constants enter through one combination,

$$W=A+C+\varepsilon_V-B .$$

This is the energy of the reaction DV⁰ → D⁺ + V⁻, in which no electron is exchanged with the reservoir. In terms of $W$ the three results are $W-(\varepsilon_V-E_F)$, $W$ and $W+(E_F-\varepsilon_P)$, or in one line

$$E_b=W-\max(\varepsilon_V-E_F,0)+\max(E_F-\varepsilon_P,0).$$

The levels fix the corners and the slopes, but not $W$. Adding the same constant to the energies of DV⁰ and DV⁻ leaves $\varepsilon_P$ unchanged and moves the whole curve up or down. A separate calculation or measurement of $W$ is therefore needed.

The height also decides whether the pair is bound everywhere in the gap. At the valence edge $E_b=W-\varepsilon_V$, so this requires $W>0.4$ eV. For $0<W<0.4$ eV the pair would be unbound below $E_F=\varepsilon_V-W$.

### (b) The meaning of the slopes

Each formation energy has slope equal to its charge, so between corners

$$\frac{dE_b}{dE_F}=q_D+q_V-q_{DV}.$$

By conservation of charge, the right-hand side is the number of electrons taken from the reservoir when the pair forms. The three reactions are

$$\begin{aligned}
\mathrm D^++\mathrm V^0+e^-&\to\mathrm{DV}^0 &&\text{slope }1,\\
\mathrm D^++\mathrm V^-&\to\mathrm{DV}^0 &&\text{slope }0,\\
\mathrm D^++\mathrm V^-+e^-&\to\mathrm{DV}^- &&\text{slope }1 .
\end{aligned}$$

Raising $E_F$ makes an electron from the reservoir cheaper. This favours the pair in the first and third reactions and has no effect on the second.

The charges of the separate defects alone do not give this shape. D⁺ and V⁻ attract each other both in the middle interval and in the upper one, yet the curve is flat in the first and rises in the second. The difference is the electron captured by the pair.

### (c) Donor neutralisation and the plot

Above $\varepsilon_D=1.075$ eV the isolated donor is neutral, with formation energy $C+\varepsilon_D$ in place of $C+E_F$. The separated state is then lower by $E_F-\varepsilon_D$ than the formula of part (a) assumes, and this amount must be subtracted:

$$E_b=W-\max(\varepsilon_V-E_F,0)+\max(E_F-\varepsilon_P,0)-\max(E_F-\varepsilon_D,0).$$

With $W=1.0$ eV the corner values are:

| $E_F$ (eV) | $E_b$ (eV) | arithmetic |
|---|---|---|
| 0 | 0.600 | $1.0-0.4$ |
| 0.4 | 1.000 | $W$ |
| 0.8 | 1.000 | $W$ |
| 1.075 | 1.275 | $1.0+1.075-0.8$ |
| 1.12 | 1.275 | $1.0+0.320-0.045$ |

Straight lines between these points give the required plot. In the sketch below, the binding energy in eV runs upwards and the Fermi energy in eV runs across. Heights are rounded to 0.1 eV, so the last mark stands for 1.275 eV.

```
1.3 |                                               *
1.2 |                                           *
1.1 |                                       *
1.0 |                   *   *   *   *   *
0.9 |               *
0.8 |           *
0.7 |       *
0.6 |   *
      0.0 0.1 0.2 0.3 0.4 0.5 0.6 0.7 0.8 0.9 1.0 1.1
```

The middle plateau, 1.0 eV per pair, equals 96.5 kJ/mol. The last plateau also has a direct meaning. Its reaction is D⁰ + V⁻ → DV⁻, again without exchange of electrons, so 1.275 eV is the energy needed to split DV⁻ into D⁰ and V⁻. Leaving the electron at the conduction edge instead of on the donor would cost $1.0+1.12-0.8=1.32$ eV.

These are energy differences between end states. They do not include the barrier for moving the vacancy away.

### (d) When two levels are enough

The other levels leave the plot unchanged if none of them lies in the gap. Two of them, the pair's (+/0) level and the vacancy's (−/2−) level, are tied to the given levels, and their positions can be estimated by asking where the electrons sit. It is simply assumed here that the vacancy has no donor level in the gap and the pair no second acceptor level; part (e) gives the size of one exception.

If the donor core keeps its charge +1 inside the pair, DV⁺ contains V⁰, DV⁰ contains V⁻, and DV⁻ contains V²⁻. The pair's (0/−) level therefore descends from the vacancy's (−/2−) level. The vacancy's (0/−) level becomes the pair's (+/0) level.

Suppose that each electron on the vacancy is attracted to the donor by an energy $J$, and that the remaining short-range binding does not depend on charge. Then

$$\varepsilon_{DV}(+/0)=\varepsilon_V-J,\qquad \varepsilon_P=\varepsilon_V(-/2-)-J .$$

The first level lies below the valence edge if $J>0.4$ eV. The second equation gives $\varepsilon_V(-/2-)=0.8\text{ eV}+J$, which lies above the conduction edge if $J>1.12-0.8=0.32$ eV.

For nearest neighbours at the distance $r=\sqrt3\,a/4=0.2351$ nm, where $a$ is the lattice constant, a point-charge estimate is

$$J=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}=0.523\ \text{eV}.$$

At this distance both conditions are met, the first with a margin of 0.12 eV. The use of a bulk permittivity at one bond length is crude, and the result depends on where the electron sits. In a real vacancy it occupies the broken bonds of the neighbouring atoms, one of which is the donor. The other neighbours are $a/\sqrt2=0.384$ nm from the donor, where the same estimate gives $J=0.321$ eV. The pair's (+/0) level would then lie near 0.08 eV, inside the gap, and the vacancy's (−/2−) level would lie almost at the conduction edge. The estimate therefore does not settle whether the simple plot holds for a real defect. The test below takes the bond-length value.

**A test with interacting electrons.** Let $n_D$ and $n_V$ count the electrons in one donor orbital and one vacancy orbital. The pair is described by

$$\begin{aligned}
H={}&\varepsilon_Dn_D+U_Dn_{D\uparrow}n_{D\downarrow}+\varepsilon_Vn_V+U_Vn_{V\uparrow}n_{V\downarrow}\\
&-Jn_V(1-n_D)-t\sum_\sigma(d_\sigma^\dagger v_\sigma+v_\sigma^\dagger d_\sigma)-S .
\end{aligned}$$

Here $d_\sigma$ and $v_\sigma$ remove an electron of spin $\sigma$ from the donor and vacancy orbitals, $t=0.1$ eV is the hopping energy, and $U_D=0.1$ eV is the donor repulsion. The short-range binding is $S$. The separated defects have $J=t=S=0$. With $J=0.523$ eV, requiring the pair level to be 0.8 eV gives $U_V=0.940$ eV, and requiring $W=1.0$ eV gives $S=0.468$ eV.

If $E_N$ is the lowest energy with $N$ electrons, the binding energy is

$$E_b=\min_N(E_N^{\rm separate}-NE_F)-\min_N(E_N^{\rm pair}-NE_F).$$

Diagonalization at 225 Fermi energies across the gap agrees with the formula of part (c) to better than $10^{-10}$ eV. Because $U_V$ and $S$ were fitted to the pair level and $W$, this agreement checks the algebra and must follow if no other level lies in the gap. What the model adds is an estimate of where the other levels lie. The formal positions of the two extra levels are −0.132 eV and 1.340 eV, both outside the gap. The point-charge values are −0.123 eV and 1.323 eV; the differences come from hopping, which is absent from that estimate.

**A case in which the simple plot fails.** Now set $J=0.2$ eV, keeping $\varepsilon_V$, $\varepsilon_P$, $\varepsilon_D$, $W$, $U_D$ and $t$ fixed and solving again for $U_V$ and $S$. The pair's (+/0) level moves to 0.189 eV and the vacancy's (−/2−) level to 1.031 eV. Both are in the gap.

Below the pair's (+/0) level, DV⁺ is lower than DV⁰ by $\varepsilon_{DV}(+/0)-E_F$, which increases the binding. Above the vacancy's (−/2−) level, V²⁻ is lower than V⁻ by $E_F-\varepsilon_V(-/2-)$, which reduces it. The formula of part (c) therefore gains

$$\max[\varepsilon_{DV}(+/0)-E_F,0]-\max[E_F-\varepsilon_V(-/2-),0].$$

The curve is now flat from the valence edge to 0.189 eV, at $1.0-0.4+0.189=0.789$ eV instead of starting at 0.600 eV. It is flat again between 1.031 and 1.075 eV, at $1.0+1.031-0.8=1.231$ eV. Above the donor level the reaction is D⁰ + V²⁻ → DV⁻ + e⁻, and the slope is −1. Diagonalization on the same grid confirms the extended formula to better than $10^{-10}$ eV, while the simple formula is wrong by up to 0.189 eV.

### (e) Effects left out

**Temperature and spin.** At 300 K, $k_BT=0.0259$ eV. Replacing the lowest energies by electronic free energies rounds the corners and adds spin degeneracy. The largest change is at the donor level. There D⁺ and the two spin states of D⁰ have equal weight, giving a factor 3; V⁻ has two spin states; and DV⁻ is a singlet. The binding free energy is lower than $E_b$ by

$$k_BT\ln(3\times2)=0.046\ \text{eV}.$$

This counts only the spin states of a single donor orbital. A neutral donor in silicon also has valley–orbit excited states, which for phosphorus begin about 12 meV above the ground state. Including them would raise the reduction to about 0.075 eV.

Vibrational entropy is not included. Nor is the entropy of placing the defects on lattice sites, which favours separation. For a few vacancies among $n=10^{18}$ donors per cm³, with $N=8/a^3=5.0\times10^{22}$ sites per cm³ and four orientations of the pair, it contributes $k_BT\ln[N/(4n)]=0.24$ eV. This does not change $E_b$, but pairs outnumber isolated vacancies only if the binding free energy exceeds it.

**A doped sample.** For $10^{18}$ free electrons per cm³ and a density-of-states mass of 1.08 electron masses, Boltzmann statistics place the Fermi energy at 1.034 eV. The formula gives $1.0+1.034-0.8=1.234$ eV, and the thermal calculation with a single donor orbital gives 1.207 eV. The valley–orbit states would lower this to about 1.19 eV.

**Screening by free carriers.** At this density the Debye length is $\lambda=4.09$ nm. The attraction falls by $J(1-e^{-r/\lambda})=0.029$ eV, to 0.494 eV. This still exceeds both thresholds of part (d). With the short-range binding held fixed, $W$ would fall by about 0.03 eV. This applies to DV⁰; at the Fermi energy of this sample the stable pair is DV⁻. Its binding energy would fall by about 0.06 eV in the model of part (d) with $U_V$ and $S$ held fixed, because its vacancy holds two electrons. The estimate is only an order of magnitude: Debye screening assumes many electrons within a sphere of radius $\lambda$, and here there are about 0.3.

**Heating.** A rough silicon gap law gives a reduction of 0.043 eV between 300 and 450 K. If the donor stays at the same depth below the conduction edge, and $W$ and the deep levels keep their values from the valence edge, the last plateau falls from 1.275 to 1.232 eV.

**A vacancy double-donor level.** Suppose that the vacancy also has a (2+/0) level at 0.1 eV, while the pair remains neutral there. For $E_F<0.1$ eV the vacancy energy is $A+2(E_F-0.1\text{ eV})$, so

$$E_b=W-\varepsilon_V+E_F+2(E_F-0.1\text{ eV}).$$

The reaction D⁺ + V²⁺ + 3e⁻ → DV⁰ takes three electrons, and the slope is 3. At the valence edge the binding energy falls by 0.2 eV, from 0.6 to 0.4 eV. This is the largest of the changes to $E_b$ sized in this part.

### Relation to real silicon

The closest real case is the phosphorus–vacancy pair in silicon, called the E centre. Its acceptor level lies roughly 0.45 eV below the conduction edge, or about 0.67 eV above the valence edge, so the 0.8 eV used here is somewhat high. With $W$ and the other levels fixed, moving $\varepsilon_P$ to 0.67 eV would raise the last plateau by 0.13 eV, to about 1.4 eV. The value $W=1.0$ eV is a chosen round number.

The assumption most open to doubt is that each defect has a single level in the gap. The silicon vacancy has several charge states, and its atoms relax differently in each. The E centre is also reported to have a donor level, roughly 0.27 eV above the valence edge. Taken alone, with the other values fixed, this level would raise the binding energy at the valence edge from 0.60 to 0.87 eV. The cases above show the size of the consequences for assumed level positions: 0.2 eV near the valence edge from a double-donor level, and up to $1.12-1.031=0.089$ eV near the conduction edge from a second acceptor level. A quantitative plot for a particular donor needs all the levels of both defects, together with a value of $W$ for that pair. The main model values are collected in the numerical output.

## Numbers as computed

```
vacancy (0/-), pair (0/-) levels: 0.4, 0.8 eV
chosen plateau W: 1.000 eV
gap, donor level: 1.120, 1.075 eV
relative permittivity: 11.7; lattice: 0.543 nm
neighbour distance: 0.2351 nm
point-charge attraction: 0.523 eV
model hopping, donor repulsion: 0.1, 0.1 eV
solved vacancy repulsion: 0.940 eV
short-range part of binding: 0.468 eV
pair (+/0), formal position: -0.132 eV
vacancy (-/2-), formal position: 1.340 eV
Fermi energy (eV), binding energy (eV), from diagonalization:
  0.000  0.600
  0.200  0.800
  0.400  1.000
  0.600  1.000
  0.800  1.000
  0.900  1.100
  1.000  1.200
  1.075  1.275
  1.120  1.275
largest formula error below 1e-10 eV: True
Fermi energy (eV), slope, electrons taken up:
  0.2  1.000  1
  0.6  0.000  0
  0.9  1.000  1
  1.1  0.000  0
plot: binding (eV) up, Fermi energy (eV) across, rounded to 0.1
1.3 |                                               *
1.2 |                                           *    
1.1 |                                       *        
1.0 |                   *   *   *   *   *            
0.9 |               *                                
0.8 |           *                                    
0.7 |       *                                        
0.6 |   *                                            
      0.0 0.1 0.2 0.3 0.4 0.5 0.6 0.7 0.8 0.9 1.0 1.1
DV(-) dissociation, fixed electrons: 1.275 eV
plateau W converted: 96.5 kJ/mol
weak case attraction: 0.200 eV
weak case pair (+/0): 0.189 eV
weak case vacancy (-/2-): 1.031 eV
weak case binding at valence edge: 0.789 eV
weak case largest simple-formula error: 0.189 eV
kT at 300 K: 0.0259 eV
largest thermal change: 0.046 eV at 1.075 eV
electron density: 1.0e+18 cm^-3
its Fermi energy (DOS mass 1.08): 1.034 eV
binding there, cold formula / thermal: 1.234 / 1.207 eV
Debye length: 4.09 nm
attraction lost to screening: 0.029 eV
gap change, 300 to 450 K: -0.043 eV
assumed vacancy (2+/0) level: 0.100 eV
its slope, loss at valence edge: 3.00, 0.200 eV
```
